# Two peaks in a time-constant spectrum need not mean two traps: test program

```python
"""
Result under test: a transient from ONE broad band of trap energies can be
split into two peaks by a weakly regularized inversion for time constants.
  I(t) = I_inf - dI * integral p(u) exp(-t exp(-u)) du,   u = ln(tau / 1 s)
p: non-negative density per e-fold of tau; eps: rms noise / dI;
lam: weight of the smoothing term lam^2 * integral (p'')^2 du.
Traps have a Gaussian energy spread, so p is one Gaussian of width sE/kT.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import nnls, least_squares, brentq
from scipy.signal import find_peaks
from scipy.stats import chi2 as chi2_law

# Round model parameters, rough regime of a GaN transistor
T0, E0, sE = 300.0, 0.60, 0.035            # K, eV, eV
mass, cross = 0.20 * sc.m_e, 1e-19         # kg, m^2 (1e-15 cm^2)
I_inf, dI, noise_mA = 500.0, 100.0, 3.0    # mA/mm
eps = noise_mA / dI
kB = sc.k / sc.e                           # eV/K
t = np.logspace(-4, 3, 71)
N = t.size
n_log = (N - 1) / np.log(t[-1] / t[0])     # points per e-fold
lam_weak = 0.03


def prefactor(T):
    """Thermal velocity times density of states, 1/(m^2 s)."""
    v = np.sqrt(3 * sc.k * T / mass)
    Nc = 2 * (2 * np.pi * mass * sc.k * T / sc.h**2) ** 1.5
    return v * Nc


def trapped(T):
    """Remaining trapped fraction, summed over trap energies."""
    E = np.linspace(E0 - 7 * sE, E0 + 7 * sE, 2001)
    w = np.exp(-0.5 * ((E - E0) / sE) ** 2)
    rate = cross * prefactor(T) * np.exp(-E / (kB * T))
    return np.exp(-np.outer(t, rate)) @ (w / w.sum())


xg, wg = np.polynomial.hermite_e.hermegauss(50)
wg = wg / wg.sum()


def band_column(q):
    u = q[0] + q[1] * xg
    return (np.exp(-np.outer(t, np.exp(-u))) @ wg)[:, None]


def line_columns(q):
    return np.exp(-np.outer(t, np.exp(-np.asarray(q))))


def model_fit(columns, start, y, noise, low, high):
    """Nonlinear fit; offset and amplitudes are solved linearly."""
    def solve(q):
        A = np.column_stack([np.ones(N), -columns(q)])
        c = np.linalg.lstsq(A, y, rcond=None)[0]
        return c, (y - A @ c) / noise
    s = least_squares(lambda q: solve(q)[1], start, bounds=(low, high))
    return s.x, solve(s.x)[0], 2 * s.cost


u_low, u_high = np.log(1e-4), np.log(1e3)


def fit_lines(y, noise, centre, width):
    return model_fit(line_columns, [centre - width, centre + width], y,
                     noise, [u_low, u_low], [u_high, u_high])


def fit_band(y, noise, centre, width):
    return model_fit(band_column, [centre, width], y, noise,
                     [u_low, 0.01], [u_high, 5.0])


def make_grid(nodes):
    u = np.linspace(np.log(1e-3), np.log(1e2), nodes)
    h = u[1] - u[0]
    K = np.exp(-np.outer(t, np.exp(-u))) * h
    D2 = (np.eye(nodes, k=1) + np.eye(nodes, k=-1) - 2 * np.eye(nodes))
    return u, h, K - K.mean(axis=0), D2 / h**2 * np.sqrt(h)


def invert(y, lam, grid, noise=eps):
    """Non-negative inversion; centring removes the free offset."""
    u, h, K, D2 = grid
    b = -(y - y.mean())
    if lam > 0:
        A = np.vstack([K / noise, lam * D2])
        rhs = np.concatenate([b / noise, np.zeros(u.size)])
    else:
        A, rhs = K / noise, b / noise
    p = nnls(A, rhs, maxiter=10000)[0]
    r = (b - K @ p) / noise
    return p, r


def peaks(p):
    padded = np.concatenate([[0.0], p, [0.0]])
    return find_peaks(padded, prominence=0.1 * p.max())[0] - 1


def smooth_inversion(y, grid):
    """Largest lam whose chi^2 stays within sqrt(2N) of the minimum."""
    r0 = invert(y, 0, grid)[1]
    target = r0 @ r0 + np.sqrt(2 * N)
    lo, hi = -3.0, 5.0
    for _ in range(9):
        mid = 0.5 * (lo + hi)
        r = invert(y, 10**mid, grid)[1]
        if r @ r <= target:
            lo = mid
        else:
            hi = mid
    p, r = invert(y, 10**lo, grid)
    return p, r, 10**lo


# --- one energy band is one Gaussian in ln(tau)
s0 = sE / (kB * T0)
u0 = E0 / (kB * T0) - np.log(cross * prefactor(T0))
F0 = trapped(T0)
assert np.max(np.abs(F0 - band_column([u0, s0])[:, 0])) < 1e-5
clean = I_inf / dI - F0


# --- loss of a ripple in ln(tau), from direct integration
def gain2(w):
    return np.pi / (w * np.sinh(np.pi * w))


x = np.linspace(-40, 6, 40001)
slope_kernel = np.exp(x - np.exp(x))
for w in (0.7, 2.0, 3.5):
    direct = abs(np.sum(slope_kernel * np.exp(1j * w * x)) * (x[1] - x[0])) / w
    assert abs(direct / np.sqrt(gain2(w)) - 1) < 1e-4


# --- ripple passed by the smoothing, from an explicit matrix inversion
def cutoff(lam):
    return brentq(lambda w: np.log(n_log * gain2(w) / eps**2)
                  - np.log(lam**2 * w**4), 0.01, 15)


w_cut = cutoff(lam_weak)
xt = np.arange(-30, 30, 1 / n_log)
ul = np.linspace(-30, 30, 521)
hl = ul[1] - ul[0]
KL = np.exp(-np.exp(xt[:, None] - ul[None, :])) * hl
DL = (np.eye(521, k=1) + np.eye(521, k=-1) - 2 * np.eye(521)) / hl**2
for w in (w_cut - 0.3, w_cut, w_cut + 0.3):
    ripple = np.cos(w * ul) * np.exp(-0.5 * (ul / 8) ** 2)
    M = KL.T @ KL / eps**2 + lam_weak**2 * hl * DL.T @ DL
    back = np.linalg.solve(M, KL.T @ (KL @ ripple) / eps**2)
    passed = back @ ripple / (ripple @ ripple)
    formula = 1 / (1 + lam_weak**2 * w**4 * eps**2 / (n_log * gain2(w)))
    assert abs(passed - formula) < 0.04, (w, passed, formula)


# --- two equal lines imitate the Gaussian through third moments
def imitation_error(s, z):
    k = lambda v: np.exp(-np.exp(v))
    mean = k(z[:, None] + s * xg[None, :]) @ wg
    return mean - 0.5 * (k(z + s) + k(z - s))


def fourth(z):
    y = np.exp(z)
    return (-y + 7 * y**2 - 6 * y**3 + y**4) * np.exp(-y)


z1 = np.log(np.array([2.5]))
ratio = imitation_error(0.1, z1) / (0.1**4 / 12 * fourth(z1))
assert abs(ratio[0] - 1) < 0.06
zz = np.linspace(-12, 5, 3001)
equal_error = np.max(np.abs(imitation_error(s0, zz)))
assert equal_error <= s0**4 / 12 * np.max(np.abs(fourth(zz)))

q2, c2, bias = fit_lines(clean, eps, u0, s0)
D = bias * eps**2
noise_needed = dI * np.sqrt(D / (3 * np.sqrt(2 * N)))


# --- zeros demanded by the occupied nodes of an unsmoothed solution
def zeros_required(active):
    idx = np.flatnonzero(active)
    total = 1                              # zero caused by the free offset
    for run in np.split(idx, np.flatnonzero(np.diff(idx) > 1) + 1):
        edge = run[0] == 0 or run[-1] == active.size - 1
        total += run.size if edge else run.size + run.size % 2
    return total


# --- ensemble of noisy transients from the single band
grid = make_grid(41)
u, h, K, _ = grid
limit = chi2_law.ppf(0.95, N - 5)
runs = 60
weak_count, smooth_count, line_ok = [], [], []
example = None
for seed in range(runs):
    y = clean + eps * np.random.default_rng(seed).standard_normal(N)
    p0, r0 = invert(y, 0, grid)
    G = K.T @ r0 / (np.linalg.norm(K, axis=0) * np.linalg.norm(r0))
    assert np.max(G) < 1e-6 and np.max(np.abs(G[p0 > 0])) < 1e-6
    changes = np.count_nonzero(np.diff(np.sign(r0)))
    assert zeros_required(p0 > 0) <= changes
    pw, rw = invert(y, lam_weak, grid)
    ps, rs, lam_s = smooth_inversion(y, grid)
    ql, cl, chi_l = fit_lines(y, eps, u0, s0)
    kw, ks = peaks(pw), peaks(ps)
    weak_count.append(len(kw))
    smooth_count.append(len(ks))
    line_ok.append(chi_l < limit)
    if example is None and len(kw) == 2 and len(ks) == 1 and chi_l < limit:
        valley = kw[0] + np.argmin(pw[kw[0]:kw[1] + 1])
        share = pw[:valley].sum() + 0.5 * pw[valley]
        share /= pw.sum()
        if 0.25 < share < 0.75:
            example = (seed, y, pw, rw, kw, valley, share,
                       ps, rs, ks, lam_s, ql, cl, chi_l, p0, r0)
weak_count, smooth_count = np.array(weak_count), np.array(smooth_count)
assert np.mean(weak_count >= 2) > 0.5
assert np.mean(smooth_count == 1) > 0.8
assert np.mean(line_ok) > 0.5
assert example is not None
(seed, y, pw, rw, kw, valley, share, ps, rs, ks, lam_s,
 ql, cl, chi_l, p0, r0) = example
qb, cb, chi_b = fit_band(y, eps, u0, s0)
assert chi_b < chi2_law.ppf(0.99, N - 4)

# --- the unsmoothed solution shrinks to lines as the grid is refined
fine = make_grid(161)
pf, rf = invert(y, 0, fine)
width_coarse = h * np.count_nonzero(p0 > 1e-6 * p0.max())
width_fine = fine[1] * np.count_nonzero(pf > 1e-6 * pf.max())
assert width_fine < 0.6 * width_coarse
lam_scan = [0.03, 0.1, 0.3, 1, 3, 10, 30]
scan_counts = [len(peaks(invert(y, a, grid)[0])) for a in lam_scan]

# --- controls: real close pair and real distant pair
twin = c2[0] - line_columns(q2) @ c2[1:]
far = I_inf / dI - line_columns(np.log([0.01, 10.0])) @ [0.5, 0.5]
twin_one, far_two = [], []
for k in range(30):
    e = eps * np.random.default_rng(1000 + k).standard_normal(N)
    twin_one.append(len(peaks(smooth_inversion(twin + e, grid)[0])) == 1)
    far_two.append(len(peaks(smooth_inversion(far + e, grid)[0])) == 2)
assert np.mean(twin_one) > 0.1
assert np.mean(far_two) > 0.8

# --- ten times less noise separates the two explicit models
quiet = eps / 10
chi_q, band_q = [], []
for k in range(20):
    e = quiet * np.random.default_rng(2000 + k).standard_normal(N)
    chi_q.append(fit_lines(clean + e, quiet, u0, s0)[2])
    band_q.append(fit_band(clean + e, quiet, u0, s0)[2])
expected_q = N - 5 + D / quiet**2
assert abs(np.mean(chi_q) / expected_q - 1) < 0.1
assert min(chi_q) > chi2_law.ppf(0.999, N - 5)
band_pass = np.mean(np.array(band_q) < chi2_law.ppf(0.95, N - 4))
assert band_pass > 0.7

# --- apparent Arrhenius lines of the two imitating exponentials
temps = np.array([280.0, 300.0, 320.0, 340.0])
logs = []
for T in temps:
    centre = E0 / (kB * T) - np.log(cross * prefactor(T))
    qT = fit_lines(I_inf / dI - trapped(T), eps, centre, sE / (kB * T))[0]
    logs.append(np.sort(qT) + 2 * np.log(T))
logs = np.array(logs)
beta = 1 / (kB * temps)
arr = [np.polyfit(beta, logs[:, j], 1) for j in (0, 1)]
bend = max(np.max(np.abs(np.polyval(arr[j], beta) - logs[:, j]))
           for j in (0, 1))
assert bend < 0.05 and arr[1][0] - arr[0][0] > sE
sig_app = [np.exp(-a[1]) / (prefactor(T0) / T0**2) * 1e4 for a in arr]

# --- sizes of neglected effects
heat = I_inf * 1e-3 * 1.0 * 10.0           # 1 V drain bias, 10 K mm/W
heat_shift = (E0 / (kB * T0) + 2) * heat / T0
field = 1e7                                # V/m, equals 0.1 MV/cm
pf_eV = np.sqrt(sc.e * field / (np.pi * 9.0 * sc.epsilon_0))
tun_time = sc.hbar / (2 * sc.k * T0)
tun_shift = (sc.e * field) ** 2 * tun_time**3 / (3 * mass * sc.hbar)
refill = 1 / (1 + np.exp(0.10 / (kB * T0)))
a = dI / (I_inf - dI)
bent = I_inf / dI / (1 + a * F0)           # trapping adds series resistance
bent_error = dI * np.max(np.abs(bent - clean))
qn, cn, chi_n = fit_band(bent, eps, u0, s0)

print(f"Trap energy {E0:.2f} eV, spread {1e3*sE:.0f} meV, T {T0:.0f} K")
print(f"Mass {mass/sc.m_e:.2f} m_e, cross-section {cross*1e4:.1e} cm2")
print(f"Final current {I_inf:.0f}, collapse {dI:.0f}, "
      f"noise {noise_mA:.1f} mA/mm")
print(f"Times {N}, from {t[0]:.0e} to {t[-1]:.0e} s; "
      f"{n_log:.2f} per e-fold")
print(f"True band: centre {np.exp(u0):.3f} s, ln-width {s0:.3f}, "
      f"FWHM {2.354820*s0/np.log(10):.2f} decades")
print("Example: time (s), clean and noisy current (mA/mm)")
for i in range(0, N, 10):
    print(f"  {t[i]:.0e}  {dI*clean[i]:.1f}  {dI*y[i]:.1f}")
print(f"Example noise seed {seed} (first meeting stated conditions)")
print(f"Weak lambda {lam_weak}: peaks at {np.exp(u[kw[0]]):.3f} and "
      f"{np.exp(u[kw[1]]):.3f} s")
print(f"  area shares {share:.2f} and {1-share:.2f}, "
      f"valley/lower peak {pw[valley]/min(pw[kw]):.3f}")
print(f"  chi2 {rw@rw:.1f}; unregularized minimum {r0@r0:.1f}")
mu = ps @ u / ps.sum()
sd = np.sqrt(ps @ (u - mu) ** 2 / ps.sum())
print(f"Smooth lambda {lam_s:.2f}: one peak at {np.exp(u[ks[0]]):.3f} s, "
      f"ln-width {sd:.2f}, chi2 {rs@rs:.1f}")
print("Lambda scan: " + ", ".join(
    f"{v:g}:{c}" for v, c in zip(lam_scan, scan_counts)) + " peaks")
gap = u[kw[1]] - u[kw[0]]
print(f"Peak gap {gap:.2f} e-folds; ripple gain at this period "
      f"{np.sqrt(gain2(2*np.pi/gap)):.4f}")
print(f"Half-pass ripple period: weak {2*np.pi/w_cut:.2f}, "
      f"smooth {2*np.pi/cutoff(lam_s):.2f} e-folds")
print(f"Occupied width without smoothing: 41 nodes {width_coarse:.2f}, "
      f"161 nodes {width_fine:.2f} e-folds")
print(f"Two-exponential fit: {np.exp(min(ql)):.3f} and "
      f"{np.exp(max(ql)):.3f} s, chi2 {chi_l:.1f} (95% limit {limit:.1f})")
print(f"Single-band fit: {np.exp(qb[0]):.3f} s, ln-width {qb[1]:.2f}, "
      f"chi2 {chi_b:.1f}")
print(f"Of {runs} runs, weak peak counts 1/2/3/4+: "
      + "/".join(str(np.sum(weak_count == k)) for k in (1, 2, 3))
      + f"/{np.sum(weak_count >= 4)}")
print(f"Smooth inversion gives one peak in {np.sum(smooth_count == 1)}; "
      f"two exponentials accepted in {np.sum(line_ok)}")
print(f"Equal-line imitation: largest error {dI*equal_error:.2f} mA/mm")
print(f"Best noise-free lines {np.exp(min(q2)):.3f} and "
      f"{np.exp(max(q2)):.3f} s; D {D:.5f}, chi2 bias {bias:.2f}")
print(f"Noise for a bias of 3 sqrt(2N): {noise_needed:.2f} mA/mm, "
      f"or {(noise_mA/noise_needed)**2:.1f} averaged sweeps")
print(f"At {dI*quiet:.1f} mA/mm noise: mean chi2 lines "
      f"{np.mean(chi_q):.0f} (predicted {expected_q:.0f}), "
      f"band {np.mean(band_q):.1f}")
print(f"  band accepted in {100*band_pass:.0f}% of 20 runs")
print(f"Real close pair merged by smoothing: {sum(twin_one)} of 30")
print(f"Real pair 0.01 and 10 s kept as two: {sum(far_two)} of 30")
print(f"Apparent energies {arr[0][0]:.3f} and {arr[1][0]:.3f} eV, "
      f"280-340 K; largest ln deviation {bend:.4f}")
print(f"Apparent cross-sections {sig_app[0]:.2e} and "
      f"{sig_app[1]:.2e} cm2")
print(f"Self-heating {heat:.1f} K (1 V, 10 K mm/W): "
      f"ln-tau shift {heat_shift:.2f}")
print(f"Poole-Frenkel along 0.1 MV/cm field, permittivity 9: {pf_eV:.3f} eV, "
      f"ln-tau shift {pf_eV/(kB*T0):.2f}")
print(f"Phonon-assisted tunnelling at 0.1 MV/cm: shift {tun_shift:.3f}")
print(f"Residual filling, level 0.10 eV above Fermi: {refill:.3f}")
print(f"10% mass change: ln-tau shift {np.log(1.1):.3f}")
print(f"Band ln-width at 400 K: {sE/(kB*400):.3f}")
print(f"Series-resistance nonlinearity: up to {bent_error:.2f} mA/mm")
print(f"  fitted band {np.exp(qn[0]):.3f} s, ln-width {qn[1]:.3f}, "
      f"chi2 bias {chi_n:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Trap energy 0.60 eV, spread 35 meV, T 300 K
Mass 0.20 m_e, cross-section 1.0e-15 cm2
Final current 500, collapse 100, noise 3.0 mA/mm
Times 71, from 1e-04 to 1e+03 s; 4.34 per e-fold
True band: centre 0.205 s, ln-width 1.354, FWHM 1.38 decades
Example: time (s), clean and noisy current (mA/mm)
  1e-04  400.1  403.3
  1e-03  401.2  401.7
  1e-02  409.6  406.9
  1e-01  444.8  445.7
  1e+00  488.6  486.0
  1e+01  499.6  502.0
  1e+02  500.0  502.9
  1e+03  500.0  496.8
Example noise seed 6 (first meeting stated conditions)
Weak lambda 0.03: peaks at 0.075 and 0.750 s
  area shares 0.54 and 0.46, valley/lower peak 0.000
  chi2 61.4; unregularized minimum 61.3
Smooth lambda 30.51: one peak at 0.237 s, ln-width 1.42, chi2 73.0
Lambda scan: 0.03:2, 0.1:3, 0.3:2, 1:1, 3:1, 10:1, 30:1 peaks
Peak gap 2.30 e-folds; ripple gain at this period 0.0209
Half-pass ripple period: weak 1.79, smooth 6.03 e-folds
Occupied width without smoothing: 41 nodes 2.30, 161 nodes 0.58 e-folds
Two-exponential fit: 0.075 and 0.679 s, chi2 62.6 (95% limit 86.0)
Single-band fit: 0.208 s, ln-width 1.24, chi2 65.4
Of 60 runs, weak peak counts 1/2/3/4+: 0/1/32/27
Smooth inversion gives one peak in 60; two exponentials accepted in 52
Equal-line imitation: largest error 5.15 mA/mm
Best noise-free lines 0.067 and 0.657 s; D 0.00641, chi2 bias 7.12
Noise for a bias of 3 sqrt(2N): 1.34 mA/mm, or 5.0 averaged sweeps
At 0.3 mA/mm noise: mean chi2 lines 779 (predicted 778), band 64.7
  band accepted in 95% of 20 runs
Real close pair merged by smoothing: 30 of 30
Real pair 0.01 and 10 s kept as two: 30 of 30
Apparent energies 0.557 and 0.609 eV, 280-340 K; largest ln deviation 0.0094
Apparent cross-sections 5.73e-16 and 4.45e-16 cm2
Self-heating 5.0 K (1 V, 10 K mm/W): ln-tau shift 0.42
Poole-Frenkel along 0.1 MV/cm field, permittivity 9: 0.080 eV, ln-tau shift 3.09
Phonon-assisted tunnelling at 0.1 MV/cm: shift 0.092
Residual filling, level 0.10 eV above Fermi: 0.020
10% mass change: ln-tau shift 0.095
Band ln-width at 400 K: 1.015
Series-resistance nonlinearity: up to 5.56 mA/mm
  fitted band 0.261 s, ln-width 1.314, chi2 bias 0.06
ALL CHECKS PASSED
```
